# Why Positive Grain Boundaries Block Oxygen Vacancies More Than Holes: a program that tests the result

```python
# RESULT UNDER TEST
# Near a grain boundary with positive potential phi, u = e*phi/kT, dilute mobile
# carriers of charge +z*e obey c/c_bulk = exp(-z*u).  Thus doubly charged oxygen
# vacancies (z=2) are depleted by the square of the hole factor (z=1).
# The excess resistance of the boundary, written as an equivalent length of grain
#   Lambda_z = 2 * integral_0^inf (exp(z*u)-1) dx,
# obeys Lambda_2/Lambda_1 -> exp(u0)/2 for large edge potential u0.
# Symbols: lam = sqrt(eps*kT/(e^2*N_A)) unit of length, N_A fixed acceptor density,
# xi = x/lam, and u'' = 1-exp(-2u) (acceptors bare where vacancies are depleted).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad, simpson
from scipy.linalg import solve_banded
from scipy.special import gammaln


def log_binomial(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


def counted_ratio(z, u, edge_sites, bulk_sites, particles):
    """Exact canonical average: edge occupancy divided by bulk occupancy."""
    k = np.arange(0, min(edge_sites, particles) + 1)
    logw = (log_binomial(edge_sites, k)
            + log_binomial(bulk_sites, particles - k) - z * u * k)
    w = np.exp(logw - logw.max())
    mean = (w * k).sum() / w.sum()
    return (mean / edge_sites) / ((particles - mean) / bulk_sites)


def solve_profile(u0, length, tol=1e-8):
    """Boundary-value solution of u'' = 1-exp(-2u), decaying into the grain."""
    xi = np.linspace(0, length, 401)
    width = np.sqrt(2 * u0)
    guess = np.array([np.where(xi < width, (xi - width)**2 / 2, 0.0),
                      np.where(xi < width, xi - width, 0.0)])
    sol = solve_bvp(lambda s, y: np.array([y[1], -np.expm1(-2 * y[0])]),
                    lambda a, b: np.array([a[0] - u0, b[1] + np.sqrt(2) * b[0]]),
                    xi, guess, tol=tol, max_nodes=50000)
    assert sol.success, sol.message
    return sol.sol


def excess_from_profile(profile, z, length, points):
    xi = np.linspace(0, length, points)
    return simpson(np.expm1(z * profile(xi)[0]), x=xi)


def slope(u):
    """Magnitude of du/dxi from the first integral."""
    if u < 1e-3:
        return np.sqrt(2) * u * np.sqrt(1 - 2 * u / 3)
    return np.sqrt(2 * u + np.expm1(-2 * u))


def excess_from_first_integral(u0, z):
    def f(u):
        return z / np.sqrt(2) if u == 0 else np.expm1(z * u) / slope(u)
    return quad(f, 0, u0, epsabs=0, epsrel=1e-9, limit=300)[0]


def excess_formula(u0, z):
    s = 2 * u0 - 1
    return np.exp(z * u0) / (z * np.sqrt(s)) * (1 + 1 / (z * s))


# --- Square law from counting arrangements on lattice sites
u_test = 2.0
dilute = [counted_ratio(z, u_test, 2000, 20000, 20) for z in (1, 2)]
crowded = [counted_ratio(z, u_test, 2000, 20000, 11000) for z in (1, 2)]
assert abs(dilute[0] / np.exp(-u_test) - 1) < 3e-3   # site blocking of order 1e-3
assert abs(dilute[1] / dilute[0]**2 - 1) < 3e-3
assert abs(crowded[1] / crowded[0]**2 - 1) > 0.2     # the law needs diluteness

# --- Resistance from a biased hopping chain across a complete boundary
u_chain, half, drop = 4.0, 10.0, 0.02
chain_profile = solve_profile(u_chain, half)
xi = np.linspace(-half, half, 1601)
step = xi[1] - xi[0]
potential = chain_profile(np.abs(xi))[0] - drop * (xi + half) / (2 * half)
chain_ratio = []
for z in (1, 2):
    dv = np.diff(potential)
    right, left = np.exp(-z * dv / 2), np.exp(z * dv / 2)
    n = len(xi) - 2
    band = np.zeros((3, n))
    band[0, 1:] = left[1:-1]
    band[1] = -(left[:-1] + right[1:])
    band[2, :-1] = right[1:-1]
    rhs = np.zeros(n)
    rhs[0] -= right[0]
    rhs[-1] -= left[-1]
    c = np.concatenate(([1.0], solve_banded((1, 1), band, rhs), [1.0]))
    mid = len(xi) // 2
    flux = (right[mid] * c[mid] - left[mid] * c[mid + 1]) / step
    resistance = z * drop / flux
    expected = 2 * half + 2 * excess_from_first_integral(u_chain, z)
    chain_ratio.append(resistance / expected)
    assert abs(resistance / expected - 1) < 5e-3     # finite hop length and bias

# --- Resistance ratio approaches exp(u0)/2 as the potential grows
ratio_errors = []
for u in (6.0, 10.0, 16.0):
    r = excess_from_first_integral(u, 2) / excess_from_first_integral(u, 1)
    ratio_errors.append(abs(r / (np.exp(u) / 2) - 1))
assert ratio_errors[0] > ratio_errors[1] > ratio_errors[2]
assert ratio_errors[2] < 0.03

# --- Example: rough typical values for acceptor-doped SrTiO3 (SI inside)
e, k_B, m_e = const.e, const.k, const.m_e
T, eps_r, phi0, grain = 600.0, 150.0, 0.5, 1e-6
N_A, p_bulk = 2e25, 1e20
mob_h, mob_v = 0.2e-4, 1e-10
a = 0.3905e-9
eps = eps_r * const.epsilon_0
Vt = k_B * T / e
u0 = phi0 / Vt
lam = np.sqrt(eps * Vt / (e * N_A))
c_bulk = N_A / 2
sig_h, sig_v = e * p_bulk * mob_h, 2 * e * c_bulk * mob_v

profile = solve_profile(u0, 15.0)
bigger = solve_profile(u0, 19.0, tol=1e-9)
Lam, shifts = {}, {}
for z in (1, 2):
    value = excess_from_profile(profile, z, 15.0, 20001)
    refined = excess_from_profile(bigger, z, 19.0, 50001)
    shifts[z] = abs(refined / value - 1)
    assert shifts[z] < 1e-4
    assert abs(refined / excess_from_first_integral(u0, z) - 1) < 1e-4
    assert abs(refined / excess_formula(u0, z) - 1) < 0.015  # next series term
    Lam[z] = 2 * lam * refined
edge_slope = -bigger(0.0)[1]
assert abs(edge_slope / np.sqrt(2 * u0 - 1) - 1) < 1e-5
field = edge_slope * Vt / lam
width = lam * np.sqrt(2 * u0)
core_charge = 2 * eps * field
R_h, R_v = Lam[1] / sig_h, Lam[2] / sig_v
share_bulk = sig_v / (sig_v + sig_h)
share_gb = R_h / (R_h + R_v)
assert share_gb < 1e-3 * share_bulk
square_prefactor = Lam[2] / Lam[1]**2
square_formula = np.sqrt(2 * u0 - 1) / (4 * lam)
assert abs(square_prefactor / square_formula - 1) < 0.12  # first correction

# --- Sizes of neglected effects (rough material inputs)
beta = 7e9                       # cubic dielectric stiffness, V m^5/C^3
saturation = eps * beta * (eps * field)**2
hop = a / 2
delta = 2 * edge_slope * hop / lam
lattice_change = delta / (2 * np.sinh(delta / 2)) - 1
fluct = e / (4 * np.pi * eps) * np.sqrt(4 * np.pi * N_A * width)
fluct_factor = np.exp(-(2 * fluct / Vt)**2 / 2)
E00 = const.hbar / 2 * np.sqrt(N_A / (m_e * eps))   # in volts, mass m_e
gap, dos_mass, donor_depth = 2.9, 4.0, 0.3
N_dos = 2 * (dos_mass * m_e * k_B * T / (2 * np.pi * const.hbar**2))**1.5
n_edge = N_dos**2 * np.exp(-gap / Vt) / p_bulk * np.exp(u0)
p_edge, c_edge = p_bulk * np.exp(-u0), c_bulk * np.exp(-2 * u0)
single = 2 * n_edge / N_dos * np.exp(donor_depth / Vt)
site_fraction = c_bulk * a**3 / 3
pairs = [6 * site_fraction * np.exp(b / Vt) for b in (0.2, 0.3)]

print(f"counting test, u=2: hole factor {dilute[0]:.4f}, vacancy {dilute[1]:.5f}")
print(f"  vacancy/(hole squared): dilute {dilute[1]/dilute[0]**2:.4f}, "
      f"half-filled {crowded[1]/crowded[0]**2:.3f}")
print(f"hopping chain/integral resistance, u0=4: z=1 {chain_ratio[0]:.4f}, "
      f"z=2 {chain_ratio[1]:.4f}")
print("error of exp(u0)/2 at u0=6,10,16: "
      + ", ".join(f"{100*x:.1f}" for x in ratio_errors) + " %")
print("INPUTS (rough, acceptor-doped SrTiO3)")
print(f"temperature {T:.0f} K, relative permittivity {eps_r:.0f}")
print(f"boundary potential {phi0:.2f} V, grain size {grain*1e6:.1f} um")
print(f"acceptors {N_A*1e-6:.1e}, vacancies {c_bulk*1e-6:.1e} cm^-3")
print(f"bulk holes {p_bulk*1e-6:.1e} cm^-3")
print(f"mobility: holes {mob_h*1e4:.1e}, vacancies {mob_v*1e4:.1e} cm2/Vs")
print(f"lattice constant {a*1e9:.4f} nm")
print("SPACE CHARGE")
print(f"kT/e {Vt*1e3:.2f} mV, u0 {u0:.3f}")
print(f"length unit lam {lam*1e9:.2f} nm, depletion width {width*1e9:.1f} nm")
print(f"dimensionless edge slope {edge_slope:.3f}")
print(f"edge field {field*1e-8:.3f} MV/cm")
print(f"core charge {core_charge*100:.1f} uC/cm2, "
      f"{core_charge*a*a/e:.3f} e per cell area")
print(f"edge hole factor {np.exp(-u0):.3e}, vacancy factor {np.exp(-2*u0):.3e}")
print(f"edge density: holes {p_edge*1e-6:.2e}, vacancies {c_edge*1e-6:.2e} cm^-3")
print("RESISTANCE")
print(f"bulk conductivity: holes {sig_h/100:.2e}, ions {sig_v/100:.2e} S/cm")
print(f"resistive thickness per side: holes {lam/edge_slope*1e9:.2f}, "
      f"ions {lam/edge_slope/2*1e9:.2f} nm")
print(f"equivalent grain length: holes {Lam[1]*1e6:.1f} um, "
      f"ions {Lam[2]*1e6:.3e} um")
print(f"formula for these: holes {2*lam*excess_formula(u0,1)*1e6:.1f} um, "
      f"ions {2*lam*excess_formula(u0,2)*1e6:.3e} um")
print(f"ratio ions/holes {Lam[2]/Lam[1]:.0f}, exp(u0)/2 {np.exp(u0)/2:.0f}")
print(f"Lambda_2/Lambda_1^2: {square_prefactor*1e-9:.4f}, "
      f"leading formula {square_formula*1e-9:.4f} nm^-1")
print(f"boundary area resistance: holes {R_h*1e4:.2e}, ions {R_v*1e4:.2e} ohm cm2")
print(f"one grain, ions or holes alone {grain/sig_v*1e4:.1f} ohm cm2")
print(f"ionic current share: grain {share_bulk:.2f}, boundary {share_gb:.2e}")
print(f"mesh/domain shift: holes {shifts[1]:.1e}, ions {shifts[2]:.1e} (relative)")
print("SCAN: potential (V), equivalent length holes (um), ions (um), ratio")
for phi in (0.3, 0.4, 0.5, 0.6):
    L1, L2 = [2 * lam * excess_from_first_integral(phi / Vt, z) for z in (1, 2)]
    print(f"  {phi:.1f}  {L1*1e6:.3g}  {L2*1e6:.3g}  {L2/L1:.3g}")
print("NEGLECTED EFFECTS (rough sizes)")
print(f"dielectric saturation: cubic/linear field {100*saturation:.1f} %")
print(f"discrete hops of {hop*1e9:.3f} nm: ion resistance {100*lattice_change:.2f} %")
print(f"random-acceptor effect, upper estimate without screening: potential {fluct*1e3:.0f} mV, ion resistance "
      f"times {fluct_factor:.2f}")
print(f"hole tunnelling energy/kT {E00/Vt:.3f} (free-electron mass)")
print(f"edge electrons/holes {n_edge/p_edge:.1e}, electrons/acceptors "
      f"{n_edge/N_A:.1e}")
print(f"singly/doubly charged vacancies at edge {single:.1e}")
print(f"bulk vacancy site fraction {site_fraction:.1e}")
print(f"paired/free acceptors, neglecting vacancies used up by pairing: binding 0.2 eV {pairs[0]:.2f}, 0.3 eV {pairs[1]:.2f}")
print(f"small-signal limit kT/2e {Vt/2*1e3:.1f} mV per boundary, "
      f"mean field {Vt/2/grain*1e-8:.1e} MV/cm")
print("all good")
```

Printed output:

```
counting test, u=2: hole factor 0.1354, vacancy 0.01833
  vacancy/(hole squared): dilute 0.9993, half-filled 0.622
hopping chain/integral resistance, u0=4: z=1 1.0000, z=2 0.9998
error of exp(u0)/2 at u0=6,10,16: 5.2, 3.3, 1.8 %
INPUTS (rough, acceptor-doped SrTiO3)
temperature 600 K, relative permittivity 150
boundary potential 0.50 V, grain size 1.0 um
acceptors 2.0e+19, vacancies 1.0e+19 cm^-3
bulk holes 1.0e+14 cm^-3
mobility: holes 2.0e-01, vacancies 1.0e-06 cm2/Vs
lattice constant 0.3905 nm
SPACE CHARGE
kT/e 51.70 mV, u0 9.670
length unit lam 4.63 nm, depletion width 20.4 nm
dimensionless edge slope 4.283
edge field 0.478 MV/cm
core charge 12.7 uC/cm2, 0.121 e per cell area
edge hole factor 6.312e-05, vacancy factor 3.984e-09
edge density: holes 6.31e+09, vacancies 3.98e+10 cm^-3
RESISTANCE
bulk conductivity: holes 3.20e-06, ions 3.20e-06 S/cm
resistive thickness per side: holes 1.08, ions 0.54 nm
equivalent grain length: holes 36.5 um, ions 2.794e+05 um
formula for these: holes 36.1 um, ions 2.787e+05 um
ratio ions/holes 7647, exp(u0)/2 7921
Lambda_2/Lambda_1^2: 0.2093, leading formula 0.2313 nm^-1
boundary area resistance: holes 1.14e+03, ions 8.72e+06 ohm cm2
one grain, ions or holes alone 31.2 ohm cm2
ionic current share: grain 0.50, boundary 1.31e-04
mesh/domain shift: holes 3.2e-11, ions 6.4e-12 (relative)
SCAN: potential (V), equivalent length holes (um), ions (um), ratio
  0.3  1.05  165  157
  0.4  6.06  6.63e+03  1.09e+03
  0.5  36.5  2.79e+05  7.65e+03
  0.6  227  1.21e+07  5.33e+04
NEGLECTED EFFECTS (rough sizes)
dielectric saturation: cubic/linear field 3.8 %
discrete hops of 0.195 nm: ion resistance -0.54 %
random-acceptor effect, upper estimate without screening: potential 22 mV, ion resistance times 0.70
hole tunnelling energy/kT 0.131 (free-electron mass)
edge electrons/holes 3.5e-03, electrons/acceptors 1.1e-12
singly/doubly charged vacancies at edge 2.6e-11
bulk vacancy site fraction 2.0e-04
paired/free acceptors, neglecting vacancies used up by pairing: binding 0.2 eV 0.06, 0.3 eV 0.39
small-signal limit kT/2e 25.9 mV per boundary, mean field 2.6e-04 MV/cm
all good
```
